# Sharvin correction of the mixing conductance at a diffusive contact: a program that tests the result

```python
"""
Sharvin correction of the spin mixing conductance for a diffusive normal metal N:
    1/g_corr = 1/g_bare - 1/(2 M)
M      : number of channels per spin in N (single-spin Sharvin conductance, e^2/h)
g_bare : sum over channels of (1 - r_up conj(r_dn)), complex
g_corr : transverse spin current divided by the local spin accumulation beside F
Per-area conductances are in nm^-2. The ferromagnet F absorbs transverse spin.
The result assumes that the spin moving toward F and the spin moving away from it are
each spread evenly over the channels; a Boltzmann slab sizes the error.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(7)

# ---------------- inputs of the example (rough typical or round model values) ----
lattice_nm = 0.405          # Al, fcc, 3 free electrons per atom
mfp_nm = 10.0               # mean free path in the Al film
thick_nm = 50.0             # Al thickness
spin_diff_nm = 400.0        # spin diffusion length of Al
E_up, E_dn = 8.0, 2.0       # kinetic energies in F at the Fermi level, eV
Ms = 8.0e5                  # magnetization, A/m
dF_nm = 5.0                 # thickness of F
freq = 10e9                 # precession frequency, Hz
temperature = 300.0         # K

h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
density = 12 / lattice_nm**3
kF = (3 * np.pi**2 * density) ** (1 / 3)
EF = h2m * kF**2
g_sh = kF**2 / (4 * np.pi)


def corrected(g, channels):
    return 1 / (1 / g - 1 / (2 * channels))


# ---------------- channel count against explicit counting of modes ---------------
box = 60.0
n_max = int(kF * box / (2 * np.pi)) + 2
nx, ny = np.meshgrid(np.arange(-n_max, n_max + 1), np.arange(-n_max, n_max + 1))
counted = np.sum((2 * np.pi / box) ** 2 * (nx**2 + ny**2) < kF**2) / box**2
assert abs(counted / g_sh - 1) < 0.01


# ---------------- reflection at the potential step --------------------------------
def k_perp(energy, u):
    """Normal wave number; u = (parallel wave number / kF)^2."""
    return np.sqrt(energy / h2m - u * kF**2 + 0j)


def reflection(energy, u):
    kn, kf = k_perp(EF, u), k_perp(energy, u)
    return (kn - kf) / (kn + kf)


for energy, u in ((E_up, 0.3), (E_dn, 0.5)):       # propagating, evanescent
    kn = k_perp(EF, u).real
    x_end = -0.7
    wave = solve_ivp(lambda x, y: [y[1], -kn**2 * y[0]], (0, x_end),
                     np.array([1, 1j * k_perp(energy, u)], complex),
                     rtol=1e-10, atol=1e-11).y[:, -1]
    a_in = (wave[0] + wave[1] / (1j * kn)) / 2 * np.exp(-1j * kn * x_end)
    a_out = (wave[0] - wave[1] / (1j * kn)) / 2 * np.exp(1j * kn * x_end)
    assert abs(a_out / a_in - reflection(energy, u)) < 1e-6


def rho_of_u(u):
    return reflection(E_up, u) * np.conj(reflection(E_dn, u))


u_grid = (np.arange(200000) + 0.5) / 200000
g_bare = g_sh * np.mean(1 - rho_of_u(u_grid))
g_corr = corrected(g_bare, g_sh)


# ---------------- coherent disordered wire ending on F ----------------------------
def haar(n):
    z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    q, r = np.linalg.qr(z)
    d = np.diag(r)
    return q * (d / abs(d))


M, n_scat, refl_prob, samples = 40, 4, 0.4, 200
u_M = (np.arange(M) + 0.5) / M
r_up, r_dn = np.diag(reflection(E_up, u_M)), np.diag(reflection(E_dn, u_M))
one = np.eye(M)
sR, sT = np.sqrt(refl_prob), np.sqrt(1 - refl_prob)
f_in = f_out = 0
for _ in range(samples):
    t, rp = one.astype(complex), np.zeros((M, M), complex)
    for _ in range(n_scat):
        U1, U2, V1, V2 = (haar(M) for _ in range(4))
        r1, t1 = sR * U1 @ V1, sT * U2 @ V1
        r1p, t1p = -sR * U2 @ V2, sT * U1 @ V2
        mid = t1 @ np.linalg.inv(one - rp @ r1)
        t, rp = mid @ t, r1p + mid @ rp @ t1p
    amp_up = np.linalg.solve(one - rp @ r_up, t)
    amp_dn = np.linalg.solve(one - rp @ r_dn, t)
    f_in = f_in + np.sum(amp_up * amp_dn.conj()) / M / samples
    f_out = f_out + np.sum((r_up @ amp_up) * (r_dn @ amp_dn).conj()) / M / samples
wire_current = M * (f_in - f_out)
wire_local = wire_current / ((f_in + f_out) / 2)
wire_bare = np.sum(1 - rho_of_u(u_M))
wire_formula = corrected(wire_bare, M)
assert abs(wire_local / wire_formula - 1) < 0.04     # sampling noise and 1/M terms
assert abs(wire_local / wire_bare - 1) > 0.2         # bare value is ruled out
wire_disorder = n_scat * refl_prob / (1 - refl_prob) / M
wire_series = 1 / (1 / (2 * M) + wire_disorder + 1 / wire_formula)
assert abs(wire_current / wire_series - 1) < 0.04

# ---------------- pumped spin current from Floquet components ---------------------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
cone, n_time, i_t = 0.7, 8, 3
phase = 2 * np.pi * np.arange(n_time) / n_time       # omega = 1
m_t = np.array([np.sin(cone) * np.cos(phase), np.sin(cone) * np.sin(phase),
                np.cos(cone) * np.ones(n_time)]).T
m_sigma = np.einsum('ta,aij->tij', m_t, pauli)
P_up, P_dn = (np.eye(2) + m_sigma) / 2, (np.eye(2) - m_sigma) / 2
harm = np.arange(-2, 3)


def emitted(s_up, s_dn):
    """Spin current vector at one instant from energy quanta of each harmonic."""
    s_t = s_up * P_up + s_dn * P_dn
    comp = [np.mean(s_t * np.exp(1j * n * phase)[:, None, None], axis=0) for n in harm]
    J = sum((n + k) / 2 * comp[a] @ comp[b].conj().T * np.exp(-1j * (n - k) * phase[i_t])
            for a, n in enumerate(harm) for b, k in enumerate(harm)) / (2 * np.pi)
    return np.array([np.trace(s @ J).real / 2 for s in pauli])


pumped, g_pump = np.zeros(3), 0
for u in (np.arange(12) + 0.5) / 12:
    ru, rd = reflection(E_up, u), reflection(E_dn, u)
    tu, td = (np.sqrt(max(0.0, 1 - abs(r)**2)) for r in (ru, rd))
    pumped += emitted(ru, rd)
    for chi in 2 * np.pi * np.arange(4) / 4:          # thick F: phases average out
        pumped += emitted(tu * np.exp(1j * chi), td) / 4
    g_pump += 1 - ru * np.conj(rd)
m_now = m_t[i_t]
m_dot = np.cross([0, 0, 1], m_now)
pump_law = (g_pump.real * np.cross(m_now, m_dot) + g_pump.imag * m_dot) / (4 * np.pi)
assert np.allclose(pumped, pump_law, atol=1e-9)


# ---------------- angle-resolved Boltzmann slab between two contacts --------------
def boltzmann_slab(rho_func, depth, n_ang=32):
    """Total conductance / g_sh; depth in mean free paths; pumping source = 1.

    For the potential step, the kinks of rho limit the contact conductance
    from 32 angles to an accuracy of about 1 %.
    """
    x, w = np.polynomial.legendre.leggauss(n_ang)
    c, w = (x + 1) / 2, w / 2
    cos_all, w_all = np.r_[c, -c], np.r_[w, w]
    K = (np.eye(2 * n_ang) - np.tile(w_all / 2, (2 * n_ang, 1))) / cos_all[:, None]
    kap, vec = np.linalg.eig(K)
    keep = np.argsort(abs(kap))[2:]                   # drop the two diffusive modes
    kap, vec = kap[keep].real, vec[:, keep].real

    def modes(pos):
        start = np.where(kap > 0, 0.0, depth)
        return np.c_[np.ones(2 * n_ang), pos - cos_all, vec * np.exp(-kap * (pos - start))]

    left, right = modes(0.0), modes(depth)
    rho = rho_func(1 - c**2)
    A = np.r_[left[:n_ang] - rho[:, None] * left[n_ang:],
              right[n_ang:] - rho[:, None] * right[:n_ang]]
    coef = np.linalg.solve(A, np.r_[1 - rho, np.zeros(n_ang)])
    f = left @ coef
    return np.sum(2 * c * w * (f[:n_ang] - f[n_ang:]))


deep = 30.0
open_total = boltzmann_slab(lambda u: 0j * u, deep).real
milne = (1 / open_total - 0.75 * deep) / 2 * 4 / 3    # extrapolation length / mfp
hopf = 6 / np.pi**2 + quad(lambda x: 3 / x**2 - 1 / (1 - x / np.tan(x)),
                           0, np.pi / 2)[0] / np.pi
assert abs(milne - hopf) < 1e-4
milne_uniform = 4 / 3 / (corrected(g_sh, g_sh) / g_sh)
assert abs(milne_uniform / milne - 1) < 0.08

contact_res = (1 / boltzmann_slab(rho_of_u, deep) - 0.75 * deep) / 2
g_boltz = g_sh / contact_res
reduction = g_sh / g_bare - contact_res               # 0.5 in the uniform theory
assert abs(g_sh / g_corr - contact_res) < abs(g_sh / g_bare - contact_res) / 3

# ---------------- spin valve: two contacts and the Al layer -----------------------
K_diff = 4 / 3 * g_sh * mfp_nm
R_al = thick_nm / K_diff
tot_corr = 1 / (2 / g_corr + R_al)
tot_bare = 1 / (2 / g_bare + R_al)
tot_boltz = g_sh * boltzmann_slab(rho_of_u, thick_nm / mfp_nm)
assert abs(tot_corr - tot_boltz) < abs(tot_bare - tot_boltz) / 3

vF = sc.hbar * kF * 1e9 / sc.m_e
resistivity = 1 / (2 * sc.e**2 / sc.h * K_diff * 1e9)      # nm^-1 -> m^-1
drude = sc.m_e * vF / (density * 1e27 * sc.e**2 * mfp_nm * 1e-9)
assert abs(resistivity / drude - 1) < 1e-6


def valve_with_loss(q):
    """Diffusion s'' = q^2 s with both contact conditions solved directly."""
    e = np.exp(-q * thick_nm)
    A = np.array([[K_diff * q + g_corr, (-K_diff * q + g_corr) * e],
                  [(K_diff * q - g_corr) * e, -K_diff * q - g_corr]])
    a, b = np.linalg.solve(A, np.array([g_corr, 0]))
    return K_diff * q * (a - b * e)


assert abs(valve_with_loss(1e-5) / tot_corr - 1) < 1e-4
D = vF * 1e9 * mfp_nm / 3                                   # nm^2/s
omega = 2 * np.pi * freq
flip_change = valve_with_loss(1 / spin_diff_nm).real / tot_corr.real - 1
prec_change = max(abs(valve_with_loss(np.sqrt(s * 1j * omega / D)) / tot_corr - 1)
                  for s in (1, -1))


def damping(g):
    mu_B = sc.physical_constants['Bohr magneton'][0]
    return 2 * mu_B * g.real * 1e18 / (4 * np.pi * Ms * dF_nm * 1e-9)


coherence = np.pi / abs(np.sqrt(E_up / h2m) - np.sqrt(E_dn / h2m))
assert coherence < dF_nm / 3 and thick_nm > 3 * mfp_nm


def cs(z):
    return f"{z.real:.3f} {z.imag:+.3f}i"


print(f"Al lattice constant (rough): {lattice_nm} nm")
print(f"Al mean free path, thickness (rough): {mfp_nm}, {thick_nm} nm")
print(f"Al spin diffusion length (rough): {spin_diff_nm} nm")
print(f"F kinetic energies up, down (model): {E_up}, {E_dn} eV")
print(f"F magnetization (rough): {Ms:.1e} A/m; thickness {dF_nm} nm")
print(f"frequency {freq/1e9:.0f} GHz; temperature {temperature:.0f} K")
print(f"Fermi wave number of Al: {kF:.3f} nm^-1")
print(f"Fermi energy of Al: {EF:.3f} eV")
print(f"single-spin Sharvin conductance g_sh (free electrons): {g_sh:.3f} nm^-2")
print(f"same from explicit mode count: {counted:.3f} nm^-2")
print(f"bare mixing conductance: {cs(g_bare)} nm^-2")
print(f"corrected mixing conductance: {cs(g_corr)} nm^-2")
print(f"ratio of real parts corrected/bare: {g_corr.real/g_bare.real:.3f}")
print(f"inverse bare: {1/g_bare:.5f} nm^2")
print(f"half inverse Sharvin: {1/(2*g_sh):.5f} nm^2")
print(f"inverse corrected: {1/g_corr:.5f} nm^2")
print(f"half inverse Sharvin as resistance: {sc.h/sc.e**2/(2*g_sh)*1e-3:.4f} fOhm m^2")
print(f"random wire: {M} channels, {n_scat} scatterers, {samples} samples")
print(f"random wire, bare g: {cs(wire_bare)} (e^2/h)")
print(f"random wire, current/local accumulation: {cs(wire_local)} (e^2/h)")
print(f"random wire, corrected formula: {cs(wire_formula)} (e^2/h)")
print(f"random wire, total measured: {cs(wire_current)} (e^2/h)")
print(f"random wire, total from series law: {cs(wire_series)} (e^2/h)")
print(f"pumped current, Floquet (omega=1): {np.round(pumped, 5)}")
print(f"pumped current, mixing law (omega=1): {np.round(pump_law, 5)}")
print(f"extrapolation length, Boltzmann: {milne:.4f} mean free paths")
print(f"extrapolation length, Hopf integral: {hopf:.4f} mean free paths")
print(f"extrapolation length, uniform input: {milne_uniform:.4f} mean free paths")
print(f"contact conductance, Boltzmann: {cs(g_boltz)} nm^-2")
print(f"reduction times g_sh, Boltzmann (uniform theory 1/2): {cs(reduction)}")
print(f"Al resistivity from mean free path: {resistivity*1e8:.3f} uOhm cm")
print(f"Al layer spin resistance: {R_al:.5f} nm^2")
print(f"valve total, corrected: {cs(tot_corr)} nm^-2")
print(f"valve total, bare contacts: {cs(tot_bare)} nm^-2")
print(f"valve total, Boltzmann slab: {cs(tot_boltz)} nm^-2")
print(f"added damping, corrected: {damping(tot_corr):.3e}")
print(f"added damping, bare contacts: {damping(tot_bare):.3e}")
print(f"added damping, Boltzmann slab: {damping(tot_boltz):.3e}")
print(f"neglected: spin flips in Al change total by {100*flip_change:.2f} %")
print(f"neglected: precession in Al, detuned by the drive frequency, changes total by {100*prec_change:.2f} %")
print(f"neglected: transverse coherence length in F {coherence:.3f} nm")
print(f"neglected: thermal energy / Fermi energy {sc.k*temperature/sc.e/EF:.2e}")
print(f"neglected: drive quantum / exchange {sc.h*freq/sc.e/(E_up-E_dn):.2e}")
print("all tests passed")
```

Printed output:

```
Al lattice constant (rough): 0.405 nm
Al mean free path, thickness (rough): 10.0, 50.0 nm
Al spin diffusion length (rough): 400.0 nm
F kinetic energies up, down (model): 8.0, 2.0 eV
F magnetization (rough): 8.0e+05 A/m; thickness 5.0 nm
frequency 10 GHz; temperature 300 K
Fermi wave number of Al: 17.488 nm^-1
Fermi energy of Al: 11.652 eV
single-spin Sharvin conductance g_sh (free electrons): 24.338 nm^-2
same from explicit mode count: 24.335 nm^-2
bare mixing conductance: 18.077 -7.449i nm^-2
corrected mixing conductance: 24.425 -17.795i nm^-2
ratio of real parts corrected/bare: 1.351
inverse bare: 0.04729+0.01949j nm^2
half inverse Sharvin: 0.02054 nm^2
inverse corrected: 0.02675+0.01949j nm^2
half inverse Sharvin as resistance: 0.5303 fOhm m^2
random wire: 40 channels, 4 scatterers, 200 samples
random wire, bare g: 29.761 -12.349i (e^2/h)
random wire, current/local accumulation: 40.149 -29.618i (e^2/h)
random wire, corrected formula: 40.133 -29.529i (e^2/h)
random wire, total measured: 10.314 -1.286i (e^2/h)
random wire, total from series law: 10.329 -1.289i (e^2/h)
pumped current, Floquet (omega=1): [ 0.3814  -0.10872  0.29191]
pumped current, mixing law (omega=1): [ 0.3814  -0.10872  0.29191]
extrapolation length, Boltzmann: 0.7104 mean free paths
extrapolation length, Hopf integral: 0.7104 mean free paths
extrapolation length, uniform input: 0.6667 mean free paths
contact conductance, Boltzmann: 29.476 -17.208i nm^-2
reduction times g_sh, Boltzmann (uniform theory 1/2): 0.535 +0.115i
Al resistivity from mean free path: 3.977 uOhm cm
Al layer spin resistance: 0.15408 nm^2
valve total, corrected: 4.654 -0.874i nm^-2
valve total, bare contacts: 3.925 -0.615i nm^-2
valve total, Boltzmann slab: 4.786 -0.691i nm^-2
added damping, corrected: 1.717e-03
added damping, bare contacts: 1.448e-03
added damping, Boltzmann slab: 1.766e-03
neglected: spin flips in Al change total by 0.63 %
neglected: precession in Al, detuned by the drive frequency, changes total by 0.93 %
neglected: transverse coherence length in F 0.434 nm
neglected: thermal energy / Fermi energy 2.22e-03
neglected: drive quantum / exchange 6.89e-06
all tests passed
```
